Transport and quantum lifetimes for in-plane impurities in two dimensions

**Problem**

A two-dimensional electron gas at zero temperature fills one subband of negligible thickness. The mass m is isotropic, the band parabolic, and g is the spin degeneracy times the valley degeneracy. Singly charged impurities, n_i per unit area, lie at random, uncorrelated positions in the plane of the electrons. Scattering is elastic, stays within one valley and is treated in the Born approximation. The quantum lifetime τq counts every collision; the transport lifetime τt governs the mobility.

(a) Show that with Thomas-Fermi screening τt/τq depends only on s = qTF/(2kF), where kF is the Fermi wavenumber and qTF the screening wavenumber.

(b) Show that the ratio tends to 1 for s → ∞, and find the first correction.

(c) Show that the ratio approaches 2kF/(π qTF) for s → 0, and find how fast.

(d) Decide which limit, if either, serves for these channels. The parameters are rough typical values, except the impurity densities, which are round choices.

Si (100) inversion layer: m = 0.19 m0, relative permittivity 7.8 (mean of Si and oxide), g = 4, n = 10×10¹¹ cm⁻², n_i = 10×10¹⁰ cm⁻².

GaAs well: 0.067 m0, 12.9, g = 2, n = 3×10¹¹ cm⁻², n_i = 1×10¹⁰ cm⁻².

InSb well: 0.014 m0, 16.8, g = 2, with the GaAs densities.

**Hints**

1. An elastic collision through the angle θ transfers q = 2kF sin(θ/2).
2. A disturbance of the Fermi circle proportional to cos φ keeps its shape as it decays. Its decay rate is 1/τt.
3. For large s, expand the potential in 1/s. For small s, ask which angles dominate each integral; they differ.
4. For the corrections at small s, reduce both integrals to the integral of 1/(s + sin φ) and its derivative.

**Solution**

*Screening.* A sheet charge of wavenumber q produces a potential with the factor 1/(2εq), where ε is the absolute permittivity. The bare potential energy therefore has magnitude v = e²/(2εq). In the Thomas-Fermi model a total potential energy V changes the electron density by −DV, with density of states D = gm/(2πħ²). The induced charge acts back:

V = v − [e²/(2εq)] D V

V = e²/[2ε(q + qTF)], qTF = e²D/(2ε) = g/aB, aB = 4πεħ²/(me²).

The sign of the impurity charge drops out of |V|².

This local model might seem doubtful at q comparable with kF. The static random-phase response is

Π(q) = g ∫ d²k/(2π)² 2f_k/(E_{k+q} − E_k)
 = (gm/(π²ħ²)) P∫₀^{kF} k dk ∫₀^{2π} dφ/(q² + 2kq cos φ).

The principal-value angular integral is 2π/[q√(q² − 4k²)] for k < q/2 and zero for k > q/2. When q ≤ 2kF the k integral thus stops at q/2 and gives π/2, so Π = D. When q > 2kF it stops at kF, and Π/D = 1 − √(1 − 4kF²/q²). A direct sum with small damping gives Π/D = 0.992, 0.995 and 0.255 at q/kF = 0.7, 1.5 and 3. Since elastic collisions have q ≤ 2kF, Thomas-Fermi and random-phase screening agree for all of them at T = 0 in the Born approximation. Higher orders also involve q > 2kF, where the two differ.

*Rates.* The golden rule with d²k' = (m/ħ²) dE' dθ gives

1/τq = (2π/ħ) n_i ∫ d²k'/(2π)² V² δ(E' − E)
 = [n_i m/(πħ³)] ∫₀^π V² dθ.

The last step uses the symmetry θ → −θ.

For transport, let the occupation on the Fermi circle deviate by A cos φ. Collisions remove A cos φ and return A cos(φ+θ). In the difference

cos φ − cos(φ+θ) = cos φ (1 − cos θ) + sin φ sin θ

the last term is odd in θ and integrates to zero. The deviation keeps its shape and decays at the rate

1/τt = [n_i m/(πħ³)] ∫₀^π V² (1 − cos θ) dθ.

*Part (a).* Since e²/(2ε) = qTF/D, and with x = sin(θ/2),

V = (1/D) qTF/(q + qTF) = [2πħ²/(gm)] s/(x + s).

Using 1 − cos θ = 2x²,

1/τq = [4πħn_i/(g²m)] s² Iq, 1/τt = [4πħn_i/(g²m)] s² It

Iq = ∫₀^π dθ/(x+s)², It = ∫₀^π 2x² dθ/(x+s)²

τt/τq = Iq/It.

Only s remains.

The ratio exceeds 1 at every finite s. Let h = 1/(x+s)², which falls with θ, and w = 1 − cos θ, which rises and has mean 1. Because ∫(w−1)dθ = 0,

It − Iq = ∫₀^π h(w − 1)dθ = ∫₀^π [h − h(π/2)](w − 1)dθ < 0.

The two factors have opposite signs on either side of θ = π/2.

*Part (b).* For large s, 1/(x+s)² = s⁻²(1 − 2x/s + ...). With ∫₀^π sin(θ/2)dθ = 2 and ∫₀^π sin³(θ/2)dθ = 4/3,

s²Iq = π − (2/s)·2 + ... = π − 4/s + ...

s²It = π − (4/s)(4/3) + ... = π − 16/(3s) + ...

τt/τq = 1 + (16/3 − 4)/(πs) + ... = 1 + 4/(3πs) + ...

Strong screening makes V nearly independent of q. Scattering becomes isotropic, the average of cos θ vanishes, and one collision on average erases the direction of motion.

*Part (c).* In Iq put θ = 2st:

s Iq = ∫₀^{π/(2s)} 2 dt/[1 + sin(st)/s]².

In this range sin(st)/s ≥ 2t/π, so the integrand stays below the integrable function 2/(1 + 2t/π)². The limit may be taken inside the integral:

s Iq → ∫₀^∞ 2 dt/(1+t)² = 2.

The integrand of It lies between 0 and 2 and tends to 2 at every θ > 0, so It → 2π. Therefore

τt/τq ~ (2/s)/(2π) = 1/(πs) = 2kF/(π qTF).

The quantum rate is dominated by angles of order s. In the transport rate the weight 1 − cos θ cancels this forward peak, so all angles contribute.

To find the correction, define

F(s) = ∫₀^{π/2} dφ/(s + sin φ), K(s) = −dF/ds = ∫₀^{π/2} dφ/(s + sin φ)².

With φ = θ/2, Iq = 2K. Writing x²/(x+s)² = 1 − 2s/(x+s) + s²/(x+s)²,

It = 4(π/2 − 2sF + s²K) = 2π − 8sF + 4s²K.

The substitution t = tan(φ/2) turns F into ∫₀¹ 2dt/(s + 2t + st²). For s < 1 let r = √(1−s²). Partial fractions give

F = (1/r) ln{(1+s−r)(1+r)/[(1+s+r)(1−r)]}.

Since (1+s+r)(1−r) = s(1+s−r), this is

F = (1/r) ln[(1+r)/s] = arccosh(1/s)/√(1−s²).

Continuation to s > 1 gives F = arccos(1/s)/√(s²−1). Differentiation gives (1−s²)dF/ds = sF − 1/s, so

K = (1 − s²F)/[s(1−s²)]

τt/τq = K/(π − 4sF + 2s²K).

At s = 1 the defining integrals are finite, and the formulas are read as limits.

For small s, F ≈ ln(2/s) and K ≈ 1/s, hence

τt/τq ≈ (1/s)/[π − 4s ln(2/s) + 2s]
 ≈ 1/(πs) + [4 ln(2/s) − 2]/π².

The second term grows without bound, though more slowly than the first. The weak-screening law is thus asymptotic: the quotient of the two sides tends to 1, while their difference does not vanish. At s = 0.001 the full ratio is 321.2 and the leading term 318.3. At s = 0.1 they are 4.59 and 3.18, so the leading term is 31% below the full ratio; with the second term the result is still 9% below. The strong-screening form with its first correction is more forgiving: at s = 2 it gives 1.212 against 1.206.

*Part (d).* For GaAs, kF = √(4πn/g) = 0.1373 nm⁻¹ and qTF = 2/(10.19 nm) = 0.1963 nm⁻¹, so

s = 0.1963/(2 × 0.1373) = 0.715.

Then F = 1.238 and K = 1.051, giving Iq = 2.101, It = 1.349 and

τt/τq = 2.101/1.349 = 1.56.

The quantum lifetime is

τq = g²m/(4πħn_i s²Iq)
 = 4(0.067 m0)/[4πħ(10¹⁴ m⁻²)(0.715)²(2.101)] = 1.7 ps.

Hence τt = 2.7 ps, and μ = eτt/m is about 7.0×10⁴ cm²/Vs (7.0 m²/Vs).

The three channels compare as follows.

Si: s = 5.19, ratio 1.08, strong form 1.08, weak leading term 0.06.

GaAs: s = 0.715, ratio 1.56, strong form 1.59, weak leading term 0.45.

InSb: s = 0.115, ratio 4.15, strong form 4.70, weak leading term 2.78.

Within this thin-layer model and the Born approximation, Si is well described by strong screening with its first correction. GaAs lies between the limits; its weak leading term falls below the bound of 1 and is useless there. InSb leans towards weak screening, but its leading term is still 33% below the full ratio. The strong form stays fairly close for GaAs and InSb although its expansion is not justified at s < 1. Its correction 4/(3πs) happens to have the same power of s as the weak-screening law 1/(πs), so for s → 0 it tends to 4/3 of the full ratio and never becomes exact there.

*Comparison with real channels.* The model mobilities are about 8300, 70,000 and 900,000 cm²/Vs for Si, GaAs and InSb. The GaAs value is low for a clean modulation-doped well, largely because 10¹⁰ charges per cm² inside the channel is a large number for such a well. The thin-layer model adds to this: the same charges spread evenly through a 20 nm well give about 220,000 cm²/Vs. The InSb value is high for a real well, where other scattering also acts. The band-edge mass contributes too: in the thin layer, the heavier mass at the Fermi level alone lowers the value to about 540,000 cm²/Vs, though finite thickness acts the other way. Finite thickness is a serious omission. It was sized with a 3 nm mean depth and interface charges for Si, and with 20 nm wells and charges at the centre for the others. The ratios become 1.40, 2.15 and 7.8. The Si value leaves out the image charge in the oxide, which weakens the screening further at large q and lowers the ratio to about 1.28. Thickness weakens the impurity potential most at large q, which favours small angles; it also weakens screening at large q, which acts the other way. The first effect wins in these examples. A Hubbard local-field correction, taken alone in the thin layer, gives 1.01, 1.45 and 4.07. In InSb, the heavier mass at the Fermi level, taken without confinement energy, lowers 4.15 to 3.4, while a rough allowance for band mixing brings it back to 4.4. The confinement energy of a 20 nm well raises the mass further, so these two values show only the size of the effects. At 4.2 K, kT/EF is at most 0.06, with EF the Fermi energy. Even so, the response at q = 2kF is already about 13% lower in Si, enough to roughly halve the small excess of its ratio over 1 for electrons at the Fermi energy; averaging both lifetimes over the thermal spread of energies lowers the ratio further, to about 1.02. At 300 K, kT/EF is 4.1, 2.4 and 0.50, so these degenerate results do not describe room-temperature devices.

**Variation 1: impurities set back from the plane**

*Let the impurities lie a distance d from the electrons, with kF d ≫ 1 and qTF d ≫ 1. Find the ratio.*

The potential outside a sheet decays as exp(−qd), so V² gains the factor exp(−2qd). Small angles dominate, where q ≈ kFθ. With a = 2kF d, this factor is exp(−aθ). Using x ≈ θ/2 and expanding the screening factor to first order,

s²Iq ≈ ∫₀^∞ e^{−aθ}(1 − θ/s)dθ = (1/a)[1 − 1/(as)]

s²It ≈ ∫₀^∞ (θ²/2)e^{−aθ}(1 − θ/s)dθ = (1/a³)[1 − 3/(as)].

Since as = qTF d,

τt/τq ≈ (2kF d)² [1 + 2/(qTF d)].

Strong screening no longer leads to 1, because the distance itself removes large-angle scattering. For the GaAs well with d = 20 nm, a = 5.49 and qTF d = 3.93. The leading term is 30 and the corrected form 46; full integration gives 42. Moving the charges 20 nm away thus raises the model ratio from 1.56 to 42, with the electron density held fixed. In a modulation-doped well, where most of the charges are set back, the in-plane model represents the background impurities in the channel and not the donors. Even for these it is a thin-layer idealization: spread evenly through a 20 nm GaAs well, they give a ratio of about 2.8 instead of 1.56.

**Variation 2: where the Born approximation weakens**

*Find the largest Born phase shift, and decide whether the limiting ratios survive.*

Let V(r) be the screened potential in real space. For angular momentum l, compare the free radial wave J_l(kr) with the scattered wave R, which outside the potential is cos δ_l J_l − sin δ_l Y_l. Multiplying each radial equation by the other solution, subtracting and integrating gives

[r(J_l R' − R J_l')] at large r = (2m/ħ²)∫ r V(r) J_l R dr.

The left side is −(2/π) sin δ_l, by the Wronskian of J_l and Y_l. To first order R = J_l, so

δ_l ≈ −(πm/ħ²)∫ r V(r) J_l² dr.

The identity J₀(2kr sin(θ/2)) = Σ J_l²(kr) e^{ilθ} converts this to the Fourier transform V(q). At k = kF,

|δ_l| = (m/2ħ²) |(1/2π)∫₀^{2π} V(q) cos lθ dθ|.

Since mV/(2ħ²) = (π/g)s/(x+s) is positive, l = 0 has the largest phase:

|δ₀| = 2sF/g.

For weak screening this behaves as (2s/g) ln(2/s) and tends to zero. All phases are then small, which supports the Born limit in (c). At fixed material parameters, that limit means high electron density.

For strong screening F → π/(2s), so |δ₀| → π/g. This is π/2 for g = 2, where sin δ₀ cannot be replaced by δ₀, and the absolute Born rates are unreliable. The ratio is sturdier. The scattering amplitude is proportional to Σ e^{iδ_l} sin δ_l e^{ilθ}. Integrating its square with weights 1 and 1 − cos θ, and using

sin²α + sin²β − 2cos(α−β) sin α sin β = sin²(α−β),

gives

τt/τq = 2Σ sin²δ_l / Σ sin²(δ_l − δ_{l+1}),

with the sums over all integers l. If only δ₀ differs from zero, two terms survive below and the ratio is 1, whatever the size of δ₀. The other phases move the ratio away from 1, and the first correction found in (b) holds only in the Born approximation. For g = 2, solving the radial equation with the Thomas-Fermi potential gives 1.07 for repulsive and 0.94 for attractive impurities at s = 20, and 1.02 and 0.98 at s = 80. These values support the limit 1 for the Thomas-Fermi potential, but the approach to it depends on the sign of the charge and can come from below. Beyond the Born approximation, intermediate states with q > 2kF enter, where random-phase screening is weaker. With that screening the values at s = 20 are about 1.34 and 0.81, so the limit 1 is supported here only within the Thomas-Fermi model.

In the examples |δ₀| is 0.70, 0.89 and 0.33 rad for Si, GaAs and InSb. Inserting the Born phases in the last formula changes the ratios from 1.08, 1.56 and 4.15 to 1.07, 1.45 and 4.10. This is only an estimate, since the phases themselves remain first-order. Solving the radial equation with the Thomas-Fermi potential gives about 1.14, 1.78 and 4.3 for repulsive impurities, and 1.01, 1.31 and 4.0 for attractive ones. Random-phase screening, weaker at q > 2kF, moves these to about 1.34, 2.00 and 4.4 for repulsive and 0.94, 1.18 and 3.9 for attractive impurities, so the values depend on the screening model. The sign of the charge, which drops out of |V|², thus matters beyond the Born approximation. The GaAs ratio changes most, and in Si the small excess over 1 is itself uncertain. The full numerical output follows.

Table of computed values

```
Ratio tau_t/tau_q (no unit) against s = qTF/(2kF)
  s | full | 1/(pi s) | weak+next | 1+4/(3 pi s)
  0.001   321.2119   318.3099   321.1878   425.4132
  0.010    33.8878    31.8310    33.7757    43.4413
  0.100     4.5905     3.1831     4.1946     5.2441
  0.500     1.7837     0.6366     0.9958     1.8488
  2.000     1.2062     0.1592    -0.0435     1.2122
 10.000     1.0422     0.0318    -0.8231     1.0424
100.000     1.0042     0.0032    -1.7849     1.0042
Polarizability/D at q/kF = 0.7, 1.5, 3.0: 0.992 0.995 0.255
Channel                                       Si       GaAs       InSb
mass (m0)                                   0.19      0.067      0.014
relative permittivity                        7.8       12.9       16.8
degeneracy g                                   4          2          2
electron density (1e11 cm-2)                  10          3          3
impurity density (1e10 cm-2)                  10          1          1
effective Bohr radius (nm)                 2.172      10.19       63.5
kF (1/nm)                                 0.1772     0.1373     0.1373
qTF (1/nm)                                 1.841     0.1963     0.0315
s = qTF/(2kF)                              5.194     0.7149     0.1147
Fermi energy (meV)                           6.3      10.72       51.3
F(s)                                      0.2702      1.238      2.874
K(s)                                     0.04661      1.051        8.5
Iq                                       0.09321      2.101         17
It                                       0.08625      1.349      4.093
tau_q (ps)                                0.8309      1.716      1.721
tau_t (ps)                                 0.898      2.672      7.148
mobility (cm2/Vs)                           8313      70134     898044
ratio tau_t/tau_q                          1.081      1.557      4.154
  weak leading 2kF/(pi qTF)              0.06128     0.4453      2.775
  strong 1+4/(3 pi s)                      1.082      1.594        4.7
Neglected effects: ratio tau_t/tau_q when included
Si mean depth / well width (nm)                3         20         20
  with layer thickness                     1.403      2.149      7.849
  with Hubbard local field                 1.012      1.447       4.07
largest Born phase shift (rad)            0.7017     0.8852     0.3297
  with unitarized phases                   1.068      1.451      4.104
impurity set-back (nm)                         2         20         20
  with set-back impurities                 1.613      42.18       97.6
kT/EF at 4.2 K                           0.05745    0.03377   0.007055
kT/EF at 300 K                             4.104      2.412      0.504
qTF(300 K)/qTF(0), q->0                   0.2163     0.3394     0.8625
broadening hbar/(tau_q EF)                0.1257    0.03579   0.007456
GaAs, InSb subband spacing (meV)           42.09      201.4
InSb gap used: 0.24 eV
InSb mass factor at Fermi level: 1.362
InSb p-type weight at Fermi level: 0.133
InSb ratio, nonparabolic mass: 3.355
InSb ratio, also band mixing (rough): 4.366
```
